Why a freestanding MoS2 monolayer has no equilibrium stability region

Defect formation energies in a MoS2 monolayer depend on the chemical potentials of Mo and S, and these are usually read from a stability region. If bulk MoS2 is listed among the competing phases, the region comes out empty, which looks like a failed calculation. If the bulk formation energy is used instead to define the allowed line, a region appears, but it belongs to a different phase, and the defect energies are then inconsistent with the monolayer they are meant to describe. Both problems come from the interlayer binding energy. The empty region is the correct equilibrium answer; once stacking into thicker crystals is excluded, a finite window can exist, and it is narrower than the bulk window.

**Conventions and the equilibrium conditions**

Let M be the metal and X the chalcogen. The chemical potentials Δμ_M and Δμ_X are measured from the elemental solids, so that Δμ = 0 means equilibrium with the element. For a phase M_pX_q of energy E_pq, the formation energy is

H_pq = E_pq − p E_M − q E_X.

Energies are per formula unit. At finite temperature they are to be replaced by free energies; pressure-volume terms of the solids are neglected.

Suppose that reservoirs fix the chemical potentials. Making one formula unit of M_pX_q from them changes the grand potential by

ω_pq = E_pq − p μ_M − q μ_X = H_pq − p Δμ_M − q Δμ_X,

where the elemental energies have cancelled. If ω_pq is negative, the phase keeps growing and there is no equilibrium. If it is positive, the phase dissolves. Equilibrium therefore requires

p Δμ_M + q Δμ_X = H_pq for a phase that is present,
p Δμ_M + q Δμ_X ≤ H_pq for every other possible phase.

For the elements, the second condition reads Δμ_M ≤ 0 and Δμ_X ≤ 0.

Let H_b < 0 be the formation energy of bulk MX2, and let E_b > 0 be the energy per formula unit needed to separate the bulk into relaxed, isolated monolayers. The monolayer has the formation energy

H_1 = H_b + E_b.

It is less negative than H_b. The monolayer is taken to be macroscopic, so edge energies and the mixing entropy of small flakes are left out.

**Why the region is empty**

The monolayer must satisfy

Δμ_M + 2Δμ_X = H_1 = H_b + E_b.

Bulk MX2 must not precipitate, which demands

Δμ_M + 2Δμ_X ≤ H_b.

Inserting the first relation into the second gives E_b ≤ 0, contrary to the assumption. No pair of chemical potentials satisfies both.

The failure has the same size everywhere on the monolayer line:

ω_bulk = H_b − (Δμ_M + 2Δμ_X) = H_b − H_1 = −E_b.

Going from metal-rich to chalcogen-rich conditions does not help, because monolayer and bulk have the same composition and their lines in the chemical-potential plane are parallel. A competitor of another composition would have a line of another slope, and might exclude only part of the monolayer line.

The argument can also be made without reservoirs. Take any mixture of phases that contains x formula units of monolayer, and stack them into bulk. The numbers of atoms are unchanged and the energy falls by xE_b, so the lowest-energy mixture contains no monolayer. Minimizing the energy of mixtures of W, Se, monolayer and bulk WSe2 at 59 compositions, with Se/W from 0.2 to 6, gave zero monolayer in every case. With bulk removed from the list, every composition contained at least 0.10 formula units of monolayer per W atom.

The sign of E_b decides between monolayer and bulk. If layers repelled each other, E_b would be negative and the bulk would have no region. The monolayer would then have one, unless a compound of another composition excluded it.

**The window with elemental competitors**

Now forbid stacking, as an experiment does when isolated layers survive for kinetic reasons. The result is a constrained equilibrium: the layer exchanges atoms with the reservoirs but does not find its way to the bulk crystal. The constraint must exclude all thicker MX2 films, not just the infinite crystal, as shown below.

The monolayer line gives

Δμ_M = H_1 − 2Δμ_X.

The metal must not precipitate, so H_1 − 2Δμ_X ≤ 0, or Δμ_X ≥ H_1/2. With the limit set by the solid chalcogen,

H_1/2 ≤ Δμ_X ≤ 0.

Since H_1 = −|H_b| + E_b, the width is

−H_1/2 = (|H_b| − E_b)/2.

For bulk the same steps give |H_b|/2. Interlayer binding thus costs the monolayer E_b/2 of its range in Δμ_X. At the two ends of the window Δμ_M is 0 and H_1, so its range is |H_b| − E_b and the loss is E_b. The factor of two is stoichiometric: one metal atom must take up the change shared by two chalcogen atoms.

Only the chalcogen-poor end moves when Δμ_X is the coordinate; only the metal-poor end moves when Δμ_M is. The window closes at E_b = |H_b|, beyond which the monolayer would decompose into the elements.

**How large the effect is in WSe2**

WSe2 has the same layered structure type and stoichiometry as MoS2, so every formula carries over. The following inputs are rough typical values, not results of an electronic-structure calculation: H_b = −1.9 eV, a binding energy of 2 eV/nm², and a lattice constant a = 0.33 nm. The area per formula unit is

A = (√3/2)a² = 0.0943 nm²,

and hence

E_b = 2 eV/nm² × 0.0943 nm² = 0.189 eV,
H_1 = −1.9 eV + 0.189 eV = −1.711 eV.

The bulk window is −0.95 eV ≤ Δμ_Se ≤ 0. The monolayer window is −0.856 eV ≤ Δμ_Se ≤ 0. The loss is 0.094 eV, or 10% of the bulk width. In Δμ_W the width falls from 1.90 to 1.71 eV. Changing the binding to 1.5 or 2.5 eV/nm² at fixed H_b gives monolayer widths of 0.88 and 0.83 eV in Δμ_Se, so the uncertainty of the binding energy moves the limit by a few hundredths of an eV.

For MoS2 the formation energy is larger in magnitude, roughly 3 eV. With a binding energy per formula unit similar to the one used here, the relative narrowing would be about 6% if only the elements compete. The emptiness of the strict region does not depend on this ratio.

**Compounds can make the narrowing larger**

Let a metal-richer compound M_pX_q compete, with q < 2p, and keep its energy H_pq fixed. Substituting the monolayer line into its inequality gives

p(H_1 − 2Δμ_X) + qΔμ_X ≤ H_pq,
−(2p − q)Δμ_X ≤ H_pq − pH_1.

Division by −(2p − q), which is negative, reverses the inequality:

Δμ_X ≥ (pH_1 − H_pq)/(2p − q).

Replacing H_b by H_1 = H_b + E_b raises this limit by

pE_b/(2p − q).

For the pure metal, p = 1 and q = 0, this is the E_b/2 found above. For M2X3 it is 2E_b, four times as much. The compound is close in composition to MX2, so its line crosses the host line at a small angle, and a small displacement of the host line moves the crossing point far.

The window narrows by this full amount only if the compound sets the limit for both bulk and monolayer, and if the monolayer window does not close first.

This can matter for MoS2, where Mo2S3 is a possible competitor. To show the size without claiming anything about the W–Se system, take an invented M2X3 phase with H_23 = −3.0 eV and keep the other parameters. The lower limits are

bulk: 2(−1.9 eV) + 3.0 eV = −0.80 eV,
monolayer: 2(−1.711 eV) + 3.0 eV = −0.42 eV.

The window shrinks by 0.38 eV, almost to half its bulk width. An estimate based on elemental phases alone would therefore miss most of the loss in such a case. A more stable compound can close the window altogether. With H_23 = −3.45 eV, bulk MX2 would keep a window of 0.35 eV, while the monolayer would have none, because it could lower its energy by decomposing into M2X3 and X.

**Bilayers and thicker films**

A thicker film does not escape the argument. Consider rigid layers, and let u_n > 0 be the attraction energy between two layers that are n spacings apart, per formula unit of one layer. A bulk layer has neighbours on both sides, but each pair is shared by two layers, so the bulk energy per layer is −Σ u_n, summed over all n ≥ 1. In this model E_b = Σ u_n.

A film of N layers contains N − n pairs at separation n. Its binding energy per layer is therefore Σ(1 − n/N)u_n, with n running from 1 to N − 1. The excess over bulk is

g_N = Σ_{n≥1} u_n − Σ_{n<N} (1 − n/N)u_n
= Σ_{n<N} (n/N)u_n + Σ_{n≥N} u_n
= (1/N) Σ_{n≥1} min(n,N) u_n.

Every term is positive, so every finite film lies above bulk and has an empty strict region.

For the numbers, take u_n proportional to 1/n⁴. This is the result of summing a pair attraction −1/r⁶ over two parallel planes. With the sum of the u_n fixed at 0.189 eV, the excess is 189 meV for one layer, 102 meV for two, 42 meV for five, 21 meV for ten and 4 meV for fifty. The bilayer value lies below the monolayer value, so a bilayer alone is enough to empty the monolayer's region.

For large N the excess approaches (Σ n u_n)/N. The sum Σ n u_n is the energy for cleaving a crystal in two, because n pairs at separation n cross any given gap. In this model it is 1.11 E_b. Treating each layer as three equal atomic planes instead of one puts more weight on u_1, and gives about 1.04 E_b and a bilayer excess of about 97 meV. Cleavage energy and interlayer binding energy are thus close but not identical, and the latter is the one that enters H_1.

**What a monolayer needs in order to form**

A freestanding layer can grow only where bulk is already supersaturated by E_b. Let the chalcogen be supplied as an ideal gas of X2 molecules, and hold Δμ_M and the temperature fixed. Since μ(X2) = 2μ_X, the gas must supply the whole difference:

2Δμ_X(monolayer) − 2Δμ_X(bulk) = E_b.

For an ideal gas, μ(X2) is a function of temperature plus kT ln p. The ratio of the partial pressures is therefore

p_monolayer/p_bulk = exp(E_b/kT).

At 900 K, kT = 0.0776 eV, and the factor is exp(0.1886/0.0776) = 11. The Se2 pressure must exceed its value at bulk equilibrium by about this factor before a freestanding layer stops losing material. This threshold can be reached only if the required Δμ_Se is not above zero; close to the metal-poor end, selenium would condense first. The factor is exponential in E_b, so it is only a rough guide: binding energies of 1.5 and 2.5 eV/nm² give 6 and 21. This is a thermodynamic threshold; it says nothing about the rate at which second layers nucleate.

A substrate can remove the conflict. If adhesion lowers the energy of the layer by E_ad per formula unit, its formation energy becomes H_b + E_b − E_ad. The supported layer can form without bulk precipitation when

H_b + E_b − E_ad ≤ Δμ_M + 2Δμ_X ≤ H_b.

If bulk MX2 is itself stable against the other compounds, this strip is open when E_ad > E_b. In the example the adhesion must exceed 2 eV/nm². With a limited number of substrate sites, an energy minimization left them empty at E_ad = 0.9E_b and filled them all at E_ad = 1.1E_b. The condition compares the supported layer with separate bulk crystals. Whether it is also stable against a supported bilayer depends on the energy of the second layer on that substrate, which has to be calculated separately.

**Consequences for defect energies**

The formation energy of a neutral X vacancy in the monolayer is

E_f(V_X) = E(with vacancy) − E(perfect) + μ_X,

because the removed atom goes to the reservoir. It rises one for one with Δμ_X and is lowest at the X-poor limit. With elemental competitors that limit is H_1/2. Using the bulk value H_b/2 instead makes E_f too low by E_b/2, which is 0.094 eV in the example. In the dilute limit at 900 K, the correct line gives a vacancy density smaller by the factor exp(−0.0943/0.0776) = 0.30. The bulk line thus overestimates the density by a factor of 3.4 in this example, and by 2.5 to 4.6 for binding energies from 1.5 to 2.5 eV/nm². For a charged vacancy the shift in formation energy is the same at fixed Fermi level; its density also depends on how the Fermi level responds.

For a metal vacancy at the X-rich limit, Δμ_M is H_1 rather than H_b if the elemental chalcogen sets that limit, and the shift is the full E_b. A competing chalcogen-richer compound can change both the limit and the shift.

The inconsistency is visible in the sum E_f(V_M) + 2E_f(V_X). It contains Δμ_M + 2Δμ_X, which equals H_1 along the monolayer line. On the bulk line the sum is lower by E_b. The difference is the energy gained when the material removed from the layer is stacked into bulk. It is a driving force for the loss of the whole layer, and does not belong in the energy of a point defect in a layer assumed to persist.

**Does temperature rescue the monolayer?**

A free layer bends more easily than a layer held by its neighbours, and its softer vibrations lower its free energy. To estimate this, let κ be the bending rigidity, ρ the mass per area, and C the spring constant per area between adjacent layers. The shear between layers that bending causes is neglected at first. For wave number q in the plane and phase difference θ between adjacent layers,

free layer: ρω² = κq⁴,
stack: ρω² = κq⁴ + 2C(1 − cos θ).

A classical oscillator has the free energy kT ln(ħω/kT). The difference, free minus stacked, is for each mode

kT ln(ω_free/ω_stack) = −(kT/2) ln(1 + s/q⁴), with s = 2C(1 − cos θ)/κ.

The number of modes per formula unit is A q dq/(2π). With t = q², q dq = dt/2, and the sum over modes becomes

ΔF(θ) = −(A kT/8π) ∫₀^∞ ln(1 + s/t²) dt.

Within the κq⁴ law the upper limit may be set to infinity, because short waves are then stiff and hardly feel the neighbours. Integration by parts has no boundary term and gives

∫₀^∞ ln(1 + s/t²) dt = ∫₀^∞ 2s/(t² + s) dt = π√s.

Hence ΔF(θ) = −A kT √s/8. Because 1 − cos θ = 2 sin²(θ/2), √s = 2√(C/κ)|sin(θ/2)|. The average of |sin(θ/2)| over θ is 2/π, so

ΔF = −A kT √(C/κ)/(2π).

The mass has dropped out, as it must in a classical comparison of equal numbers of modes.

Rough values are κ = 10 eV, an elastic constant c33 = 50 GPa and a layer spacing d = 0.65 nm. Equating the spring energy to the elastic energy of one spacing gives C = c33/d. The result at 900 K is −8.1 meV. A sum over quantum oscillators with a finite zone gives −7.9 meV, and −10.5 meV when the two in-plane acoustic branches are added. This is about 6% of E_b, with the sign that favours the monolayer. Linear extrapolation would cancel E_b near 16,000 K, a temperature without physical meaning for this solid; it shows how far the effect is from changing the conclusion. The neglected shear couples bending to the in-plane motion and stiffens the stack further. With a rough shear constant c44 = 18 GPa it adds about −2 to −3 meV, depending on the wave number up to which this continuum picture of tilting layers is used. The shift is then about 7% of E_b, and the extrapolated temperature falls to roughly 13,000 K. Including the whole shift of about 13 meV at 900 K would lower the pressure factor found above from 11 to about 10, and the overestimate of the vacancy density from 3.4 to about 3.1. These estimates use continuum dispersions up to the zone edge, where they give acoustic frequencies of about 330, 260 and 170 cm⁻¹, well above the roughly 100 to 130 cm⁻¹ of real WSe2. With branches that flatten toward such values the shift grows to about 10 to 12% of E_b and the pressure factor falls to about 9. The conclusion is the same. Optical branches and anharmonicity are not included.

A larger correction acts on the window but not on the gap. At 900 K selenium is liquid. With a rough melting entropy of 1.5k per atom, a melting temperature of 490 K and equal heat capacities of solid and liquid, the liquid lies below the solid by 1.5k(T − 490 K) per atom. Taking the liquid as the new reference raises the formation free energies of monolayer and bulk alike by

2 × 1.5k × 410 K = 0.106 eV.

Melting alone narrows the monolayer window from 0.86 to 0.80 eV. The formation entropy of the solid compound, roughly −25 J/(mol K) for WSe2, is not included in this figure; it raises both formation free energies by a further 0.2 to 0.25 eV at 900 K and would bring the window to about 0.7 eV. Such common shifts leave the difference between the two host lines as it was, so the strict region stays empty.

**Setting the model beside real samples**

The inputs are in the usual range for WSe2, but the assumption of a freestanding layer is broken in most devices, where the layer rests on or between other materials. Adhesion moves the host line down by E_ad. In the elemental window this lowers the Se-poor limit by E_ad/2; an adhesion equal to the interlayer binding would restore the full 0.094 eV. Real growth is also limited by kinetics, so the window marks which reservoirs are compatible with a persisting layer and does not predict what a reactor will produce.

**What to do in practice**

1. Calculate H_b and H_1 with the same method, and use one that describes dispersion forces. A functional of the local density and its gradient gives no dispersion attraction between layers whose densities do not overlap, and can therefore hide most of E_b.

2. State which question is being asked. For strict equilibrium of a freestanding layer, report that the region is empty and give E_b as the size of the violation.

3. For defects in a persisting layer, use Δμ_M + 2Δμ_X = H_1. Exclude bulk MX2 and its thicker films, and say so. Keep the elements and all compounds of other compositions, such as Mo2S3 for MoS2.

4. For a supported layer, include the adhesion energy in the host energy, and test the result against supported bilayers as well as bulk.

The numerical output below lists the main values for the WSe2 example.

Table of computed values

```
INPUTS (rough, regime of WSe2)
bulk formation energy          -1.90 eV/f.u.
interlayer binding per area    2.00 eV/nm^2
lattice constant               0.33 nm
temperature                    900 K
kT                             0.0776 eV
ENERGIES
area per formula unit          0.0943 nm^2
interlayer binding E_b         0.1886 eV/f.u.
monolayer formation energy     -1.7114 eV/f.u.
WINDOWS, ELEMENTAL COMPETITORS ONLY
bulk: lowest mu_Se             -0.9500 eV
monolayer: lowest mu_Se        -0.8557 eV
mu_Se width, bulk              0.9500 eV
mu_Se width, monolayer         0.8557 eV
mu_Se narrowing                0.0943 eV
relative narrowing             9.9 %
mu_W width, bulk               1.9000 eV
mu_W width, monolayer          1.7114 eV
mu_Se width at 1.5 eV/nm^2     0.8793 eV
mu_Se width at 2.5 eV/nm^2     0.8321 eV
BULK AS COMPETITOR
compositions scanned           59 (Se/W 0.2 to 6.0)
largest monolayer amount       0.0e+00 f.u. per W
smallest amount without bulk   0.10 f.u. per W
INVENTED M2X3 COMPETITOR
its formation energy           -3.00 eV per M2X3
lowest mu_X, bulk host         -0.8000 eV
lowest mu_X, monolayer host    -0.4228 eV
shift of this limit            0.3772 eV
FILMS OF N LAYERS, EXCESS OVER BULK
N = 1                          188.6 meV/f.u.
N = 2                          101.5 meV/f.u.
N = 5                          41.7 meV/f.u.
N = 10                         20.9 meV/f.u.
N = 50                         4.2 meV/f.u.
cleavage energy / E_b          1.111
CONSEQUENCES
Se2 pressure factor            11.4
Se vacancy energy shift        0.0943 eV
Se vacancy density factor      0.296
NEGLECTED EFFECTS
c33, c44 (rough)               50, 18 GPa
layer spacing (rough)          0.65 nm
bending rigidity (rough)       10 eV
in-plane stiffness L, T        120, 50 N/m
flexural shift, closed form    -8.07 meV/f.u.
flexural shift, quantum sum    -7.86 meV/f.u.
all three branches, 900 K      -10.49 meV/f.u.
all three branches, 300 K      -3.52 meV/f.u.
extrapolated T cancelling E_b  16181 K
Se melting: entropy, T (rough) 1.5 k_B/atom, 490 K
molten-Se shift of both lines  0.106 eV/f.u.
monolayer width with this      0.803 eV
```
